**Variance and size scaling of the random-sign trace estimator**

For a real matrix $A$ with symmetric part $S$ and a vector $z$ of independent random signs, $z^TAz$ has mean $\mathrm{Tr}A$ and variance $2\sum_{i\ne j}S_{ij}^2$. For $A=g(H)$ on $N$ sites, averaged over $M$ vectors, the relative error is at most $r/\sqrt{NM}$, where $r=\sqrt2\,\sigma_g/|\bar g|$ and $\bar g$, $\sigma_g$ are the mean and standard deviation of $g$ over the spectrum. The program asserts the mean and variance by complete enumeration for small nonsymmetric and Hermitian matrices, the extra diagonal term for entries that are not signs, and the failure of the scaling for the all-ones matrix. It asserts that sampled errors on periodic cubic lattices agree with the off-diagonal norm within five standard errors, and that their fitted power of $N$ lies within 0.03 of $-1/2$. For disordered lattices it asserts the variance formula and that the variance lies below the spectral bound. It also asserts that a Chebyshev recursion in real space agrees with the Fourier result, per site, within the polynomial's largest error. The output shows $r\approx1.97$ for the half-filled cubic band at $kT=0.02$ Ry, against a hand estimate of 2.07, and a relative error of $6.2\times10^{-4}$ for a million sites and ten vectors.

## Program and output

```python
"""
Result under test: for independent random signs z_i = +1 or -1 and a real matrix A,
    mean(z^T A z) = Tr A,   variance(z^T A z) = 2 * sum_{i != j} S_ij^2,
with S the symmetric part of A.  For A = g(H) with g bounded on the spectrum and a
nonzero trace per site, the relative error of the average over M vectors is at most
    r / sqrt(N M),   r = sqrt(2) * (spectral standard deviation of g) / |mean of g|,
with equality when the diagonal of A is constant.
Symbols: N number of sites, M number of random vectors, H tight-binding matrix of a
periodic simple cubic lattice (L sites per edge), g grand potential per level with
two spins, kT temperature, mu chemical potential.  Energies are in Ry.
"""
import itertools
import math
import numpy as np
from scipy import constants, fft

rng = np.random.default_rng(2718)
hopping, mu, kT = 0.1, 0.0, 0.02
half_band = 6 * hopping
ry_in_ev = constants.value("Rydberg constant times hc in eV")


def g(energy):
    return -2 * kT * np.logaddexp(0.0, -(energy - mu) / kT)


def band(L):
    c = np.cos(2 * np.pi * np.arange(L) / L)
    return -2 * hopping * (c[:, None, None] + c[None, :, None] + c[None, None, :])


def error_constant(values):
    return math.sqrt(2) * np.std(values) / abs(np.mean(values))


def off_norm2(S):
    return np.sum(np.abs(S - np.diag(np.diag(S))) ** 2)


def enumerate_moments(A, values, probabilities):
    """Exact mean and variance of z^T A z from all possible vectors z."""
    n = len(A)
    Z = np.array(list(itertools.product(values, repeat=n)))
    W = np.prod(np.array(list(itertools.product(probabilities, repeat=n))), axis=1)
    q = np.einsum("si,ij,sj->s", Z, A, Z, optimize=True)
    mean = np.sum(W * q)
    return mean, np.sum(W * np.abs(q - mean) ** 2)


# ---- exact enumeration on small matrices ----
signs = ([-1.0, 1.0], [0.5, 0.5])
A = rng.normal(size=(7, 7))
S = (A + A.T) / 2
mean_A, var_A = enumerate_moments(A, *signs)
assert abs(mean_A - np.trace(A)) < 1e-10
assert abs(var_A - 2 * off_norm2(S)) < 1e-10 * var_A
print("Enumeration, 7x7 nonsymmetric matrix, all 128 sign vectors (dimensionless)")
print(f"  mean {mean_A:.6f}, trace {np.trace(A):.6f}")
print(f"  variance {var_A:.6f}, 2*offdiag norm^2 of S {2 * off_norm2(S):.6f}")

B = S + 1j * (A - A.T) / 2
mean_B, var_B = enumerate_moments(B, *signs)
assert abs(mean_B - np.trace(B)) < 1e-10
assert abs(var_B - 2 * off_norm2(B.real)) < 1e-10 * var_B
assert off_norm2(B) > 1.05 * off_norm2(B.real)
print(f"  Hermitian matrix: variance {var_B:.6f}, 2*offdiag norm^2 of full"
      f" matrix {2 * off_norm2(B):.6f}")

three_values = [-math.sqrt(3), 0.0, math.sqrt(3)]
three_probs = [1 / 6, 2 / 3, 1 / 6]
kappa = sum(p * v**4 for p, v in zip(three_probs, three_values))
_, var_three = enumerate_moments(S, three_values, three_probs)
expected = 2 * off_norm2(S) + (kappa - 1) * np.sum(np.diag(S) ** 2)
assert abs(var_three - expected) < 1e-10 * expected
print(f"  three-valued entries, fourth moment {kappa:.3f}: variance {var_three:.6f}")

print("Counterexample, all-ones matrix: relative error of one vector")
for n in (4, 8, 12):
    m1, v1 = enumerate_moments(np.ones((n, n)), *signs)
    relative = math.sqrt(v1) / m1
    assert abs(relative - math.sqrt(2 * (1 - 1 / n))) < 1e-10
    print(f"  N = {n:2d}: {relative:.4f}")

# ---- large-lattice limit of the error constant and the hand estimate ----
energies = band(96)
g_mesh = g(energies)
g_mean, g_sigma = np.mean(g_mesh), np.std(g_mesh)
r_limit = error_constant(g_mesh)
assert abs(error_constant(g(band(64))) / r_limit - 1) < 1e-3
second_moment = np.mean(energies**2)
assert abs(second_moment - 6 * hopping**2) < 1e-12
r_cold = error_constant(2 * np.minimum(energies, 0.0))
r_hand = math.sqrt(2 * (math.pi - 1))
assert abs(r_hand / r_cold - 1) < 0.10 and abs(r_hand / r_limit - 1) < 0.10
print(f"Model: t = {hopping} Ry, mu = {mu} Ry, kT = {kT} Ry, band edge {half_band:.2f} Ry")
print(f"  mean squared band energy {second_moment:.5f} Ry^2")
print(f"  mean |band energy| {np.mean(np.abs(energies)):.5f} Ry")
print(f"  grand potential per site {g_mean:.5f} Ry")
print(f"  spectral standard deviation of g {g_sigma:.5f} Ry")
print(f"  error constant r at kT: {r_limit:.4f}, at zero temperature: {r_cold:.4f}")
print(f"  hand estimate of r, Gaussian density of states: {r_hand:.4f}")

# ---- sampling on periodic lattices: dependence on N and M ----
print("Periodic lattices: relative error, sampled and from off-diagonal norm")
sizes, scatters = [], []
for L, n_samples, groups in ((8, 16000, (1, 8)), (16, 16000, (1, 8)), (32, 2000, (1,))):
    N = L**3
    g_k = g(band(L))
    row = fft.ifftn(g_k).real.ravel()          # matrix elements A_0j
    exact_trace = N * row[0]
    variance = 2 * N * np.sum(row[1:] ** 2)
    q = np.empty(n_samples)
    for s in range(n_samples):
        z = 2.0 * rng.integers(0, 2, size=(L, L, L)) - 1.0
        zk = fft.fftn(z)
        q[s] = np.sum(g_k * (zk.real**2 + zk.imag**2)) / N
    assert abs(q.mean() - exact_trace) < 5 * math.sqrt(variance / n_samples)
    assert abs(error_constant(g_k) / r_limit - 1) < 0.05
    for M in groups:
        averages = q.reshape(-1, M).mean(axis=1)
        sampled = averages.std(ddof=1) / abs(exact_trace)
        predicted = math.sqrt(variance / M) / abs(exact_trace)
        # five standard errors of a sampled standard deviation
        assert abs(sampled / predicted - 1) < 5 / math.sqrt(2 * len(averages))
        print(f"  N = {N:5d}, M = {M}, N*M = {N * M:5d}: {sampled:.5f}, {predicted:.5f}")
        if M == 1:
            sizes.append(N)
            scatters.append(sampled)
slope = np.polyfit(np.log(sizes), np.log(scatters), 1)[0]
assert abs(slope + 0.5) < 0.03
print(f"  fitted power of N in the sampled error, M = 1: {slope:.3f}")

# ---- disordered lattices: no translational symmetry, dense matrices ----
print("Disordered lattices, site energies spread over 0.6 Ry, M = 1")
disorder_constants = []
for L in (6, 10):
    N = L**3
    index = np.arange(N).reshape(L, L, L)
    H = np.zeros((N, N))
    for axis in range(3):
        neighbour = np.roll(index, 1, axis=axis).ravel()
        H[index.ravel(), neighbour] -= hopping
        H[neighbour, index.ravel()] -= hopping
    site = rng.uniform(-0.3, 0.3, N)
    H += np.diag(site - site.mean())
    levels, vectors = np.linalg.eigh(H)
    G = (vectors * g(levels)) @ vectors.T
    variance = 2 * off_norm2(G)
    bound = 2 * N * np.var(g(levels))
    n_samples = 4000
    Z = 2.0 * rng.integers(0, 2, size=(N, n_samples)) - 1.0
    q = np.sum(Z * (G @ Z), axis=0)
    assert abs(q.mean() - np.trace(G)) < 5 * math.sqrt(variance / n_samples)
    assert abs(q.std(ddof=1) / math.sqrt(variance) - 1) < 5 / math.sqrt(2 * n_samples)
    assert variance < 0.99 * bound
    disorder_constants.append(math.sqrt(variance * N) / abs(np.trace(G)))
    print(f"  N = {N:4d}: variance/N sampled {q.var(ddof=1) / N:.5f}, formula"
          f" {variance / N:.5f}, bound {bound / N:.5f} Ry^2")
    print(f"    relative error times sqrt(N): {disorder_constants[-1]:.4f}")
assert abs(disorder_constants[0] / disorder_constants[1] - 1) < 0.15

# ---- polynomial application of g(H): upper bound on the deterministic error ----
degree, L = 60, 16
coefficients = np.polynomial.chebyshev.chebinterpolate(lambda x: g(half_band * x), degree)
x = np.linspace(-1, 1, 20001)
max_error = np.max(np.abs(np.polynomial.chebyshev.chebval(x, coefficients) - g(half_band * x)))


def scaled_H(v):
    total = sum(np.roll(v, s, axis=a) for a in range(3) for s in (1, -1))
    return -hopping * total / half_band


z = 2.0 * rng.integers(0, 2, size=(L, L, L)) - 1.0
previous, current = z, scaled_H(z)
result = coefficients[0] * previous + coefficients[1] * current
for c in coefficients[2:]:
    previous, current = current, 2 * scaled_H(current) - previous
    result += c * current
q_polynomial = np.sum(z * result)
q_fourier = np.sum(g(band(L)) * np.abs(fft.fftn(z)) ** 2) / L**3
difference = abs(q_polynomial - q_fourier) / L**3
assert difference <= 1.001 * max_error + 1e-12
print(f"Chebyshev degree {degree}: largest error of g {max_error:.2e} Ry")
print(f"  as a fraction of the grand potential per site {max_error / abs(g_mean):.2e}")
print(f"  difference per site for one vector, N = {L**3}: {difference:.2e} Ry")

# ---- worked estimate ----
N, M = 10**6, 10
relative = r_limit / math.sqrt(N * M)
total_error = relative * abs(g_mean) * N
print(f"Estimate for N = {N} sites, M = {M} vectors")
print(f"  total grand potential {g_mean * N:.4e} Ry")
print(f"  relative error {relative:.3e}")
print(f"  error per site {total_error / N:.3e} Ry")
print(f"  error of the total {total_error:.2f} Ry = {total_error * ry_in_ev:.1f} eV")
target = 1e-4
for n in (10**3, 10**6):
    needed = math.ceil(r_limit**2 / (n * target**2))
    print(f"  vectors for relative error {target:.0e} at N = {n}: {needed}")

print("all good")
```

Running it gives:

```
Enumeration, 7x7 nonsymmetric matrix, all 128 sign vectors (dimensionless)
  mean -0.414207, trace -0.414207
  variance 29.494825, 2*offdiag norm^2 of S 29.494825
  Hermitian matrix: variance 29.494825, 2*offdiag norm^2 of full matrix 71.666442
  three-valued entries, fourth moment 3.000: variance 43.831172
Counterexample, all-ones matrix: relative error of one vector
  N =  4: 1.2247
  N =  8: 1.3229
  N = 12: 1.3540
Model: t = 0.1 Ry, mu = 0.0 Ry, kT = 0.02 Ry, band edge 0.60 Ry
  mean squared band energy 0.06000 Ry^2
  mean |band energy| 0.20048 Ry
  grand potential per site -0.20236 Ry
  spectral standard deviation of g 0.28135 Ry
  error constant r at kT: 1.9662, at zero temperature: 1.9928
  hand estimate of r, Gaussian density of states: 2.0696
Periodic lattices: relative error, sampled and from off-diagonal norm
  N =   512, M = 1, N*M =   512: 0.08674, 0.08728
  N =   512, M = 8, N*M =  4096: 0.03095, 0.03086
  N =  4096, M = 1, N*M =  4096: 0.03063, 0.03072
  N =  4096, M = 8, N*M = 32768: 0.01083, 0.01086
  N = 32768, M = 1, N*M = 32768: 0.01111, 0.01086
  fitted power of N in the sampled error, M = 1: -0.494
Disordered lattices, site energies spread over 0.6 Ry, M = 1
  N =  216: variance/N sampled 0.16786, formula 0.16650, bound 0.23212 Ry^2
    relative error times sqrt(N): 1.6230
  N = 1000: variance/N sampled 0.16631, formula 0.16779, bound 0.23255 Ry^2
    relative error times sqrt(N): 1.6267
Chebyshev degree 60: largest error of g 1.86e-05 Ry
  as a fraction of the grand potential per site 9.22e-05
  difference per site for one vector, N = 4096: 2.62e-06 Ry
Estimate for N = 1000000 sites, M = 10 vectors
  total grand potential -2.0236e+05 Ry
  relative error 6.218e-04
  error per site 1.258e-04 Ry
  error of the total 125.82 Ry = 1711.9 eV
  vectors for relative error 1e-04 at N = 1000: 386612
  vectors for relative error 1e-04 at N = 1000000: 387
all good
```
